\section*{Dressed charge of the Hubbard chain: limits and crossovers}

\subsection*{(a) Scales and finite-size spectrum}

Take the Hubbard ring
\begin{equation}
H=-t\sum_{j,\sigma}\bigl(c^\dagger_{j\sigma}c_{j+1,\sigma}+\mathrm{h.c.}\bigr)+U\sum_j n_{j\uparrow}n_{j\downarrow}
\label{ham}
\end{equation}
with $L$ sites and $t,U>0$, at zero temperature and zero magnetic field. It holds $N=nL$ electrons, with $0<n<1$ and $N/2$ odd. Set $\hbar$ and the lattice spacing to one, so that velocities are energies. The two couplings form one ratio, $u=U/4t$. By dimensional analysis, the energy per site $e$ and the charge and spin velocities $v_c,v_s$ are $t$ times functions of $u$ and $n$, and critical exponents depend on $u$ and $n$ alone.

We take as premises the Lieb--Wu equations and the Woynarovich--Frahm--Korepin spectrum. For $L\to\infty$ at fixed $u$ and $n$, up to terms $o(1/L)$,
\begin{equation}
E_0=Le-\frac{\pi(v_c+v_s)}{6L},\qquad
E-E_0-\mu\,\Delta N_c=\frac{2\pi}{L}\sum_{\nu=c,s}v_\nu(\Delta_\nu^++\Delta_\nu^-),
\label{spec}
\end{equation}
\begin{equation}
2\Delta_\nu^\pm=\Bigl(Z^{T}D\pm\tfrac12Z^{-1}\Delta N\Bigr)_\nu^2+2m_\nu^\pm,\qquad
Z=\begin{pmatrix}\xi_Q&0\\ \xi_Q/2&1/\sqrt2\end{pmatrix}.
\label{dim}
\end{equation}
Here $\mu$ is the chemical potential, and $\Delta N=(\Delta N_c,\Delta N_s)$ counts added electrons and added down spins. The integers $m_\nu^\pm\ge0$ label the levels of a tower. The current quantum numbers obey $D_c\equiv(\Delta N_c+\Delta N_s)/2$ and $D_s\equiv\Delta N_c/2$ modulo 1. The dressed charge $\xi_Q=\xi(Q)$ follows from
\begin{equation}
\xi(k)=1+\int_{-Q}^{Q}dk'\cos k'\,R(\sin k-\sin k')\,\xi(k'),\qquad
R(x)=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\frac{e^{i\omega x}}{1+e^{2u|\omega|}}.
\label{xi}
\end{equation}
The root density obeys the transposed equation with source $1/2\pi$, so its integral is
\begin{equation}
n=\frac1{2\pi}\int_{-Q}^{Q}\xi(k)\,dk ,
\label{dens}
\end{equation}
which fixes $Q$ in $(0,\pi)$.

At $u=0$, summing the filled levels gives $E_0=-4t\sin k_F/\sin(\pi/L)$ with $k_F=\pi n/2$. Its $1/L$ term, $-2\pi t\sin k_F/3L$, reproduces \eqref{spec} with $v_c=v_s=2t\sin k_F$.

\subsection*{(b) Fermi-edge exponent}

Adding an up electron means $\Delta N=(1,0)$, and the smallest dimension belongs to $D=\pm(\tfrac12,-\tfrac12)$. The local Green function then decays at long times $\tau$ as $\tau^{-1-\alpha}$, where by \eqref{dim}
\begin{equation}
1+\alpha=2\sum_\nu(\Delta_\nu^++\Delta_\nu^-)=\frac{\xi_Q^2}{8}+\frac1{2\xi_Q^2}+\frac12 .
\end{equation}
With $L\to\infty$ taken first, the local spectral density vanishes as $|\varepsilon|^\alpha$ when the energy $\varepsilon$, measured from $\mu$, tends to zero. Defining $K_\rho=\xi_Q^2/2$,
\begin{equation}
\alpha=\frac{K_\rho+K_\rho^{-1}-2}{4}=\frac{(1-K_\rho)^2}{4K_\rho}.
\label{alpha}
\end{equation}

\subsection*{(c) One scaling variable and the bounds}

Substitute $x=\sin k/u$ and $\xi(k)=z(x)$ in \eqref{xi}. For $Q>\pi/2$, the stretches with $|\sin k'|>\sin Q$ are traversed twice in opposite directions and cancel. Hence
\begin{equation}
z(x)=1+\int_{-b}^{b}r(x-x')\,z(x')\,dx',\qquad b=\frac{\sin Q}{u},\qquad \xi_Q=z(b),
\label{scaled}
\end{equation}
where $r(x)=uR(ux)$ is independent of $u$. Thus $K_\rho$ is a function of the single variable $b$.

The transform of $r$ is $e^{-|\omega|}/(2\cosh\omega)$, a product of transforms of positive functions, so $r>0$. Its value at $\omega=0$, its integral and its cusp $-|\omega|/2$ give, respectively,
\begin{equation}
\int_{-\infty}^{\infty} r\,dx=\frac12,\qquad r(0)=\frac{\ln2}{2\pi},\qquad r(x)\simeq\frac1{2\pi x^2}\quad(|x|\gg1).
\end{equation}
Iteration of \eqref{scaled} therefore converges, with $1\le z\le2$. The resolvent $G=r+r*r+\dots$, with convolutions taken over $[-b,b]$, is positive and symmetric, and $z(x)=1+\int_{-b}^bG(x,x')\,dx'$.

Differentiate \eqref{scaled} with respect to $b$ and to $x$, integrating by parts in the second case:
\begin{equation}
\partial_bz=\xi_Q\,[G(x,-b)+G(x,b)],\qquad
\partial_xz=\xi_Q\,[G(x,-b)-G(x,b)].
\end{equation}
Add these at $x=b$, and integrate the first over $x$. With $S(b)=\int_{-b}^bz\,dx$,
\begin{equation}
\frac{d\ln\xi_Q}{db}=2G(b,-b)>0,\qquad
\frac{dS}{db}=2\xi_Q+2\xi_Q(\xi_Q-1)=4K_\rho .
\label{flow}
\end{equation}
So $K_\rho$ rises monotonically from $1/2$ at $b=0$. As $b\to\infty$, $z\to2$ far from the ends, so $S/b\to4$ and $K_\rho\to1$. With \eqref{alpha},
\begin{equation}
\tfrac12\le K_\rho\le1,\qquad 0\le\alpha\le\tfrac18 ,
\label{bound}
\end{equation}
the equalities being reached as limits.

\subsection*{(d) Small and large $b$}

For $b\ll1$ the kernel is $r(0)+O(b^2)$ on the interval. Then $\xi_Q=1/(1-g)+O(b^3)$ with $g=b\ln2/\pi$, and
\begin{equation}
K_\rho=\tfrac12+g+\tfrac32g^2+O(b^3),\qquad \alpha=\tfrac18-\tfrac34g+O(b^2).
\label{small}
\end{equation}

For $b\gg1$, each term of $G(b,-b)$ is a sequence of steps spanning the distance $2b$. One step of order $b$ has weight $b^{-2}$, whereas two such steps have weight $b^{-3}$. The short steps before and after the single long one each sum to $1+\int_{-b}^b G(b,x)\,dx=\xi_Q$. Hence $G(b,-b)\simeq\xi_Q^2\,r(2b)\simeq1/(4\pi b^2)$. Integrating \eqref{flow} from infinity gives $\ln(\xi_Q/\sqrt2)\simeq-1/(2\pi b)$, so
\begin{equation}
K_\rho\simeq1-\frac1{\pi b},\qquad \alpha\simeq\frac1{4\pi^2b^2}.
\label{large}
\end{equation}

Define the crossover by equality of the two leading corrections, $g=1/(\pi b)$. This gives $b_\times=(\ln2)^{-1/2}=1.20$. Solving \eqref{scaled} with Simpson's rule gives the columns $K_\rho$ and $\alpha$:
\begin{center}
\begin{tabular}{ccccc}
$b$ & $K_\rho$ & $\frac12+g$ & $1-1/(\pi b)$ & $\alpha$\\ \hline
0.1 & 0.523 & 0.522 & -- & 0.1090\\
1.20 & 0.749 & 0.765 & 0.735 & 0.0211\\
6 & 0.942 & -- & 0.947 & 0.0009
\end{tabular}
\end{center}
Since $b\le1/u$, a chain with $U>4\sqrt{\ln2}\,t=3.33\,t$ stays on the small-$b$ side at every density.

\subsection*{(e) Regimes of coupling and density}

\paragraph{Strong coupling.} For $u\to\infty$, $\xi(k)\to1$, and \eqref{dens} gives $Q=\pi n+O(1/u)$. By \eqref{small},
\begin{equation}
K_\rho=\frac12+\frac{\ln2}{\pi u}\sin\pi n+O(u^{-2}).
\label{strong}
\end{equation}

\paragraph{Weak coupling.} For $u\to0$ at fixed $n$, $\xi(k)\to2$ inside the interval and $Q\to\pi n/2$. By \eqref{large},
\begin{equation}
K_\rho\simeq1-\frac{u}{\pi\sin(\pi n/2)}.
\label{weak}
\end{equation}

\paragraph{Low density.} For $n\ll1$, $Q\ll1$ and $dk\simeq u\,dx$, so \eqref{dens} becomes $n/u=S(b)/2\pi$. The ratio $n/u$ then determines $K_\rho$. With $S\simeq2b$ at small $b$ and $S\simeq4b$ at large $b$,
\begin{equation}
K_\rho\simeq\frac12+\frac{n\ln2}{u}\quad(n\ll u),\qquad
K_\rho\simeq1-\frac{2u}{\pi^2n}\quad(u\ll n).
\end{equation}
For $u\ll1$ the crossover lies at $n_\times=uS(b_\times)/2\pi=0.485\,u$.

\paragraph{Near half filling.} Let $\delta=1-n\to0$ at fixed $u$. Then $Q\simeq\pi-ub$ and $\xi(k)\simeq1+2b\,r(\sin k/u)$. Equation \eqref{dens} gives $\delta\simeq\delta_0b$, with
\begin{equation}
\begin{aligned}
\delta_0&=\frac1\pi\Bigl[u-\int_{-\pi}^{\pi}r\Bigl(\frac{\sin k}{u}\Bigr)dk\Bigr]
=\frac u\pi\int_0^\infty J_0(\omega)\tanh(u\omega)\,d\omega\\
&=\frac2\pi\sum_{m=0}^\infty \mathrm{K}_0\Bigl(\frac{(2m+1)\pi}{2u}\Bigr).
\end{aligned}
\end{equation}
Here $J_0$ and $\mathrm K_0$ are the ordinary and modified Bessel functions. The last form uses the partial fractions of $\tanh$ and $\int_0^\infty\omega J_0(\omega)\,d\omega/(\omega^2+\kappa^2)=\mathrm K_0(\kappa)$. For $\delta\ll\min(1,\delta_0)$,
\begin{equation}
K_\rho\simeq\frac12+\frac{\ln2}{\pi}\frac{\delta}{\delta_0},\qquad
\delta_0\simeq\begin{cases}(u-\ln2)/\pi,&u\gg1,\\ (2/\pi)\sqrt u\,e^{-\pi/2u},&u\ll1.\end{cases}
\end{equation}
At weak coupling the doping scale $\delta_0$ is thus exponentially small. The limits do not commute: taking $u\to0$ first gives $K_\rho=1$, while taking $n\to1$ or $n\to0$ first gives $K_\rho=1/2$.

\subsection*{(f) A model quasi-one-dimensional metal}

Consider decoupled chains with the assumed parameters $t=0.5$~eV, $U=2$~eV and $n=0.5$, so that $u=1.0$. Solving \eqref{xi} and \eqref{dens} gives, for this model,
\begin{equation}
Q=0.411\,\pi,\qquad b=0.961,\qquad K_\rho=0.711,\qquad \alpha=0.029.
\end{equation}
The strong-coupling form \eqref{strong} gives $K_\rho\simeq0.721$, and the weak-coupling form \eqref{weak} gives $0.550$. At this density and hopping, $b=b_\times$ is reached at $U=1.58$~eV, so the model lies on the strong-coupling side. Its doping scale near half filling is $\delta_0=0.128$.

Now assume that a Fermi-edge exponent $\alpha=0.6$ is to be reproduced. Inverting \eqref{alpha},
\begin{equation}
K_\rho=1+2\alpha\mp2\sqrt{\alpha(1+\alpha)}=0.240\quad\text{or}\quad4.16.
\end{equation}
Both roots lie outside \eqref{bound}, and the assumed exponent is $4.8$ times the upper bound $1/8$. No choice of $t,U>0$ and $0<n<1$ in \eqref{ham} yields this exponent at zero temperature and field.